Monolayer supply time from the Hertz-Knudsen flux of nitrogen

**Problem**

A vacuum chamber holds nitrogen gas, N₂, at a steady pressure of 10⁻⁶ Torr and a temperature of 300 K. A clean solid surface in the chamber offers 10¹⁵ adsorption sites per cm².

(a) Derive the number of molecules that strike unit area of the surface per unit time.

(b) Estimate how long the gas needs to supply one molecule per site if every arriving molecule counts.

(c) Find how this time depends on pressure, on the meaning given to "monolayer", on sticking and on temperature. Decide whether nitrogen would really cover the surface in that time.

(d) Use the same flux to estimate how fast a titanium nitride film could grow if nitrogen supply were the limit.

**Solution**

**(a) The arrival rate**

Let n be the number of molecules per unit volume, m the mass of one molecule, T the gas temperature and k the Boltzmann constant. The gas is taken to be dilute and in equilibrium, and the surface small enough not to disturb the molecules on their way to it.

Let v be the velocity component along the normal, positive towards the surface. In equilibrium it has the Maxwell distribution

g(v) = √(m/(2πkT)) exp(−mv²/(2kT)).

The prefactor makes the integral of g over all v equal to one, because ∫ exp(−αv²) dv = √(π/α) over the whole line, here with α = m/(2kT).

Consider molecules with normal velocity between v and v + dv, where v > 0. Those that reach an area A within a short time dt start no farther than v dt from it. Sideways motion turns the region they come from into a slanted prism, but its volume is still base times height, A v dt. The number of arrivals in this velocity class is therefore

n g(v) dv · A v dt.

Dividing by A dt and adding all velocities directed towards the surface gives the flux

J = n ∫₀^∞ v g(v) dv.

To evaluate the integral, set u = mv²/(2kT). Then v dv = (kT/m) du, and

∫₀^∞ v exp(−mv²/(2kT)) dv = (kT/m) ∫₀^∞ exp(−u) du = kT/m.

Restoring the prefactor,

J = n √(m/(2πkT)) · kT/m = n √(kT/(2πm)).

The same flux can be written with the mean speed c of the molecules. Speeds are distributed as c′² exp(−αc′²), the factor c′² being the area of a spherical shell in velocity space. Hence

c = ∫₀^∞ c′³ exp(−αc′²) dc′ / ∫₀^∞ c′² exp(−αc′²) dc′
= [1/(2α²)] / [√π/(4α^(3/2))]
= 2/√(πα)
= √(8kT/(πm)).

Comparison with the flux gives J = nc/4. The factor 1/4 is geometrical: it is the average over all directions of the cosine of the angle to the normal, with outgoing directions contributing nothing,

(1/(4π)) ∫₀^(π/2) cos θ · 2π sin θ dθ = 1/4.

A gauge reading gives pressure, not density, so n must be eliminated. At a wall that reflects molecules like a mirror, each impact transfers momentum 2mv. The pressure is the momentum transferred per unit area and time:

P = ∫₀^∞ 2mv · n v g(v) dv = 2mn ∫₀^∞ v² g(v) dv.

Since v²g(v) is even, the half-line integral is half the mean square of v. That mean square is 1/(2α) = kT/m, so

P = 2mn · ½ · kT/m = nkT.

A rough wall in equilibrium with the gas gives the same pressure, because the molecules leaving it have, on average, the same distribution as reflected ones. Inserting n = P/(kT) into the flux,

J = (P/(kT)) √(kT/(2πm)) = P/√(2πmkT).

This is the Hertz-Knudsen flux. At fixed pressure it falls as 1/√T: a hotter gas moves faster, which raises J as √T, but it is also thinner, which lowers J as 1/T.

**(b) The time for one monolayer**

The pressure is 10⁻⁶ Torr = 1.333 × 10⁻⁴ Pa. The molar mass of N₂ is 28.014 g/mol, so one molecule has mass m = 4.652 × 10⁻²⁶ kg. At 300 K, kT = 4.142 × 10⁻²¹ J. Then

√(2πmkT) = √(2π × 4.652 × 10⁻²⁶ × 4.142 × 10⁻²¹) kg m/s
= 3.479 × 10⁻²³ kg m/s,

J = 1.333 × 10⁻⁴ / (3.479 × 10⁻²³) m⁻² s⁻¹
= 3.83 × 10¹⁸ m⁻² s⁻¹
= 3.83 × 10¹⁴ cm⁻² s⁻¹.

For repeated use it helps to collect the constants. With p the pressure in Torr, M the molar mass in g/mol and T in kelvin,

J = 3.51 × 10²² p/√(MT) cm⁻² s⁻¹.

For the present gas √(MT) = √(28.014 × 300) = 91.7, which returns the same flux.

"One monolayer" here means one molecule for each of the N = 10¹⁵ sites per cm². "Unit sticking" means that every arrival is counted, wherever it lands. The supply time is then

t₁ = N/J = 10¹⁵ / (3.83 × 10¹⁴) s = 2.6 s.

To one significant figure this is three seconds. The site density is itself a round number, so further digits would say nothing about a particular surface.

The estimate needs a gas supply that holds the pressure steady. The density is n = P/(kT) = 3.2 × 10¹⁰ cm⁻³, so the 10¹⁵ molecules needed for 1 cm² fill

10¹⁵ / (3.2 × 10¹⁰) cm³ ≈ 3.1 × 10⁴ cm³,

or about 31 litres. A perfectly sticking surface of 1 cm² in a sealed chamber of that size would noticeably deplete the gas within the supply time. A leak, outgassing walls or a controlled inlet must replace what is taken up.

**(c) What changes the time**

Written out, the supply time is

t₁ = N √(2πmkT)/P.

For a given gas, temperature and site density, the product P t₁ is fixed. Here it is 2.6 × 10⁻⁶ Torr s. Lowering the pressure a thousandfold lengthens the time a thousandfold. The table changes one condition at a time from the reference case in its first row.

| Case | Supply time (s) |
|---|---|
| Reference: 10⁻⁶ Torr, 300 K | 2.6 |
| Each molecule fills two sites | 1.3 |
| Intact molecules, 0.16 nm² each | 1.6 |
| Sticking coefficient 0.1 | 26 |
| Gas at 900 K, same pressure | 4.5 |
| Pressure 10⁻⁹ Torr | 2.6 × 10³ |
| Pressure 10⁻¹⁰ Torr | 2.6 × 10⁴ |

*Pressure.* The last two rows correspond to 0.72 h and 7.2 h. They show why work on clean reactive surfaces calls for ultrahigh vacuum. Even at 10⁻¹⁰ Torr, one hour of exposure with unit sticking supplies 1/7.2 of a monolayer, about 14 %.

*The meaning of a monolayer.* If a molecule splits and its two atoms take one site each, half as many molecules are needed and the supply time halves. Actual filling takes longer if a molecule can split only where two neighbouring sites are empty. If the atoms also cannot move, isolated empty sites remain, and filling stops at about 91 % on a square lattice. If molecules stay whole and lie side by side, their size sets the count. With a rough area of 0.16 nm² per molecule, a full layer holds 1/(0.16 nm²) = 6.25 × 10¹⁴ molecules per cm², and the time is 6.25/3.83 s = 1.6 s. These choices change the answer by up to a factor of two, so "roughly three seconds" belongs to the stated convention of 10¹⁵ molecules per cm².

*Constant sticking below one.* If a fraction s of the arrivals stays, independent of coverage, the uptake rate is sJ and the time is t₁/s. The value s = 0.1 in the table is illustrative.

*Filled sites that reject arrivals.* Supplying one molecule per site does not place one molecule on each site, because arrivals are random. Suppose a molecule that lands on an empty site stays, and one that lands on a filled site is lost. Let θ be the filled fraction. Each site is struck at the rate J/N = 1/t₁, and a strike adds a molecule if the site is empty, so

dθ/dt = (1 − θ)/t₁.

Separating the variables gives dθ/(1 − θ) = dt/t₁. Integrating from θ = 0 at t = 0,

−ln(1 − θ) = t/t₁, so θ = 1 − exp(−t/t₁).

At t = t₁ the filled fraction is 1 − 1/e = 63 %. Reaching 95 % requires exp(−t/t₁) = 1/20, hence

t = t₁ ln 20 = 2.61 × 3.00 s = 7.8 s.

In this model the layer approaches completion without a definite finishing time. The three-second figure is the natural time scale of covering, not the moment at which the last site fills.

*Molecules that leave again.* So far nothing has desorbed. Let an adsorbed molecule remain for a mean time τ. Departures then remove the fraction θ/τ per unit time:

dθ/dt = (1 − θ)/t₁ − θ/τ.

In the steady state the two terms balance. Multiplying by τ and writing x = τ/t₁,

x(1 − θ) = θ, so θ = x/(1 + x).

For a binding energy E, a simple estimate of the residence time is

τ = (1/ν) exp(E/(kT)),

where ν is the rate at which the molecule attempts to leave and T is now the surface temperature. For N₂ held by weak physical attraction, take the rough values E = 0.15 eV and ν = 10¹³ s⁻¹. At 300 K, kT = 0.02585 eV, so E/(kT) = 5.80 and

τ = 10⁻¹³ × exp(5.80) s = 3.3 × 10⁻¹¹ s,

θ ≈ x = 3.3 × 10⁻¹¹ / 2.6 = 1.3 × 10⁻¹¹.

Such a surface stays practically bare however long one waits, although a monolayer's worth of molecules strikes it every 2.6 s. To find the binding that matters, set τ = t₁ and solve for the energy:

E = kT ln(νt₁) = 0.02585 × ln(2.6 × 10¹³) eV = 0.80 eV.

At this energy x = 1 and the steady coverage is one half. The value 0.80 eV belongs to ν = 10¹³ s⁻¹, which suits molecules that move and rotate freely on the surface. A molecule fixed to a site has lost that freedom. With unit sticking, equilibrium with the gas then requires ν up to about 10¹⁷ s⁻¹, and the energy rises to as much as 1.0 eV. For molecules that leave intact, as assumed here, the exponential makes the change from nearly bare to nearly full rather sharp in energy. Adding 0.1 eV multiplies τ by exp(0.1/0.02585) ≈ 48, which takes the steady coverage from 50 % to 48/49, or 98 %. Split molecules arrive and leave as pairs of atoms, so the balance becomes x(1 − θ)² = θ², or θ/(1 − θ) = √x. An added 0.1 eV per molecule then takes the coverage from 50 % only to 87 %.

The answer to the last question in (c) is therefore conditional. Nitrogen *could* supply the layer in about three seconds. It covers the surface on that time scale if it sticks readily and is bound well enough to remain, for instance as atoms on a reactive metal.

*Temperature.* Two temperatures have appeared. The surface temperature controls desorption; the gas temperature controls the flux. To see which part of the apparatus sets the latter, compare the chamber size with the mean free path λ.

A molecule of collision diameter d collides with others whose centres come within d of its own, so its collision cross-section is πd². The relative velocity of two molecules is the difference of two independent Maxwellian velocities. Each component of that difference has variance 2kT/m instead of kT/m. The distribution keeps its shape and is stretched by √2, so the mean relative speed is √2 c. The collision rate is n πd² √2 c, and the distance travelled per collision is

λ = c/(√2 πd² n c) = kT/(√2 πd² P).

With the rough value d = 0.37 nm, λ is about 51 m at 10⁻⁶ Torr and 300 K. In a chamber a metre across, nearly all molecules fly from wall to surface without meeting another. If they have taken up the wall temperature, that temperature belongs in J, even when the sample is hot.

The 900 K row in the table is thus a limiting case in which the surroundings are as hot as a heated sample and the pressure at the sample is unchanged. The time then grows by √(900/300) = 1.73. The row does not describe a hot enclosure that opens into a 300 K chamber held at fixed pressure. Without collisions the flux, and hence P/√T, is the same on both sides of the opening, so the pressure inside rises by 1.73 and the time stays at 2.6 s. Ordinary variations of room temperature matter little: at 290 K the time is shorter than at 300 K by 1.7 %.

**(d) Nitrogen supply to a growing TiN film**

Titanium nitride has the rock-salt structure. As an input to the estimate, set the lattice constant to a = 0.424 nm. In a (001) plane, a square of side a has nitrogen atoms at its four corners, each shared by four squares, and one at its centre. It therefore contains 4 × ¼ + 1 = 2 nitrogen atoms. The nitrogen site density is

N_TiN = 2/a² = 2/(0.424 nm)² = 1.11 × 10¹⁵ cm⁻²,

close to the round value used above. Successive planes are a/2 = 0.212 nm apart.

Assume that titanium arrives in ample amount, that every N₂ molecule splits and that both atoms enter the film. Nitrogen atoms are then supplied at the rate 2J, and one layer takes

t_layer = (2/a²)/(2J) = 1/(a²J) = 1.45 s.

The growth rate is the layer thickness divided by this time:

R = (a/2) · a²J = a³J/2 = 0.212 nm / 1.45 s = 0.146 nm/s.

Within these assumptions R is an upper limit for stoichiometric growth fed by N₂ at 10⁻⁶ Torr. If titanium arrives more slowly than one atom per available nitrogen atom, titanium sets the rate instead. If it arrives faster, the excess leaves the film short of nitrogen.

With a constant sticking coefficient s, the limit becomes sR. For s = 0.1 it is 0.0146 nm/s. Since the rate is proportional to pressure, growth at 0.1 nm/s would then need

P = 10⁻⁶ Torr × 0.1/0.0146 = 6.8 × 10⁻⁶ Torr.

The mean free path at this pressure is still 7.5 m, so the collision-free picture survives the correction.

**Comparison with practice**

A rate near 0.1 nm/s is a reasonable order of magnitude for slow film deposition by evaporation. Unit sticking is an idealization. Clean titanium takes up nitrogen, but the uptake falls as the surface becomes nitrided, so s depends on the titanium flux, the temperature and the composition of the surface. A sticking coefficient of 0.1 would lengthen the layer time tenfold, to 14.5 s at 10⁻⁶ Torr; the value for a given process has to be measured. Sputter deposition commonly works at pressures of some millitorr, with a plasma that also supplies atoms and ions. At 10⁻³ Torr the mean free path estimated above shrinks to about 5 cm, so molecules collide often on their way across the chamber. Collisions do not change the formula for J in a gas at equilibrium, but a film that absorbs nitrogen is not in equilibrium with the gas. When N₂ has to diffuse through a background gas such as argon and the mean free path is comparable to or shorter than the sample, nitrogen is depleted in front of the film and the uptake falls below J. The atoms and ions from the plasma, on the other hand, add to the supply. The flux J of neutral N₂ at the chamber pressure therefore does not describe such a process.

The residual gas of a real chamber is also seldom pure nitrogen. In an unbaked system much of it is usually water vapour. At equal pressure and temperature the flux varies as 1/√m, so water arrives √(28/18) ≈ 1.25 times as fast as nitrogen. This difference in mass changes the supply time only modestly. What the arriving molecules do at the surface can change the outcome far more, as the comparison between weak and strong binding shows.
